# Fermi level and valley populations of strained n-silicon at fixed density: test program

```python
"""Fermi level and valley populations of (001) biaxially strained n-silicon.

Result under test: at fixed electron density n the equation
    n = Nv * [2 F((EF-E2)/kT) + 4 F((EF-E4)/kT)]
has one root EF, always enclosed by two closed-form bounds and found by
bisection. F is the Fermi-Dirac integral of order 1/2 (F -> exp(eta) for
eta -> -infinity), Nv the effective density of states of one valley with spin,
E2 and E4 the edges of the two out-of-plane and four in-plane valleys.
Energies are in eV from the lowest edge, densities in cm^-3, T in K.
split = E4 - E2 is positive for tensile in-plane strain.
Material parameters are rough typical values for silicon.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

M_LONG, M_TRANS = 0.92, 0.19        # valley masses / free electron mass
XI_U = 9.0                          # uniaxial deformation potential, eV
C11, C12 = 166.0, 64.0              # elastic constants, GPa
STRAIN = 0.005                      # in-plane strain, tensile
TEMP = 300.0
N_MAIN = 5e19
ALPHA = 0.5                         # nonparabolicity, 1/eV
EPS_R = 11.7                        # static relative permittivity
LATTICE_NM, VALLEY_POS = 0.543, 0.85  # lattice constant, minimum / (Gamma-X)
WIDTH_TOL = 1e-10                   # final bracket width / kT
DEGENERACY = np.array([2.0, 4.0])

KB_EV = const.k / const.e
HB2_2M = const.hbar**2 / (2 * const.m_e * const.e)   # eV m^2


def fermi_half(eta, a=0.0):
    """Trapezoidal rule in t = sqrt(E/kT); a = alpha*kT adds nonparabolicity."""
    h = 0.04
    t = h * np.arange(1, int(np.sqrt(max(eta, 0.0) + 45) / h) + 2)
    weight = t**2 * np.sqrt(1 + a * t**2) * (1 + 2 * a * t**2)
    return 4 / np.sqrt(np.pi) * h * np.sum(weight * expit(eta - t**2))


def valley_dos(temp):
    mass = (M_LONG * M_TRANS**2)**(1 / 3) * const.m_e
    return 2e-6 * (mass * const.k * temp / (2 * np.pi * const.hbar**2))**1.5


def splitting(strain, xi_u=XI_U):
    return xi_u * strain * (1 + 2 * C12 / C11)


def valley_edges(split):
    edges = np.array([0.0, split])
    return edges - edges.min()


def group_densities(ef, split, temp, alpha=0.0):
    kt = KB_EV * temp
    values = [fermi_half((ef - e) / kt, alpha * kt) for e in valley_edges(split)]
    return valley_dos(temp) * DEGENERACY * np.array(values)


def solve(n, split, temp, alpha=0.0):
    """Bisection; returns EF, share of the two z valleys, bracket, trace."""
    kt, nv, edges = KB_EV * temp, valley_dos(temp), valley_edges(split)
    low = kt * np.log(n / (nv * np.sum(DEGENERACY * np.exp(-edges / kt))))
    if alpha > 0:
        low -= kt        # extra states of nonparabolic bands lower the root
    g_min = DEGENERACY[edges == 0].sum()
    high = kt * (3 * np.sqrt(np.pi) * n / (4 * g_min * nv))**(2 / 3)
    bracket, trace = (low, high), []
    assert group_densities(low, split, temp, alpha).sum() < n
    assert group_densities(high, split, temp, alpha).sum() > n
    while high - low > WIDTH_TOL * kt:
        mid = 0.5 * (low + high)
        total = group_densities(mid, split, temp, alpha).sum()
        trace.append((mid, total))
        if total < n:
            low = mid
        else:
            high = mid
    ef = 0.5 * (low + high)
    groups = group_densities(ef, split, temp, alpha)
    return ef, groups[0] / groups.sum(), bracket, trace


def count_states(ef, split, temp, alpha=0.0):
    """Direct sum over a cubic k grid with the anisotropic valley energies."""
    dk = 7e7
    k2 = (dk * np.arange(-70, 71))**2
    edges, result = valley_edges(split), np.zeros(2)
    for axis in range(3):
        m = [M_TRANS] * 3
        m[axis] = M_LONG
        energy = HB2_2M * (k2[:, None, None] / m[0] + k2[None, :, None] / m[1]
                           + k2[None, None, :] / m[2])
        if alpha > 0:
            energy = (np.sqrt(1 + 4 * alpha * energy) - 1) / (2 * alpha)
        group = 0 if axis == 2 else 1
        occupation = expit((ef - edges[group] - energy) / (KB_EV * temp))
        # two opposite valleys, two spins, conversion from m^-3 to cm^-3
        result[group] += 4 * occupation.sum() * (dk / (2 * np.pi))**3 * 1e-6
    return result


kT = KB_EV * TEMP
split = splitting(STRAIN)

# Splitting from numerical minimisation of the elastic energy (strain in %).
e_par = 100 * STRAIN
relaxed = minimize_scalar(lambda ez: 0.5 * C11 * (2 * e_par**2 + ez**2)
                          + C12 * (e_par**2 + 2 * e_par * ez))
strain_tensor = np.diag([e_par, e_par, relaxed.x]) / 100
x_dir, z_dir = np.eye(3)[0], np.eye(3)[2]
split_direct = XI_U * (x_dir @ strain_tensor @ x_dir - z_dir @ strain_tensor @ z_dir)
assert abs(split_direct / split - 1) < 1e-6

# Fermi integral against adaptive quadrature in energy, its bounds and slope.
for eta in (-10.0, -2.0, 0.5, 5.0, 50.0):
    cut = max(eta, 1.0)
    f = lambda x: np.sqrt(x) * expit(eta - x)
    ref = sum(quad(f, a, b, epsabs=0, epsrel=1e-10, limit=200)[0]
              for a, b in ((0, cut), (cut, cut + 60))) * 2 / np.sqrt(np.pi)
    value = fermi_half(eta)
    assert abs(value / ref - 1) < 1e-8
    assert value < np.exp(eta)
    if eta > 0:
        assert value > 4 * eta**1.5 / (3 * np.sqrt(np.pi))
    slope = (np.log(fermi_half(eta + 0.01)) - np.log(fermi_half(eta - 0.01))) / 0.02
    assert 0 < slope < 1

# Bracket (asserted inside solve) and residual for both strain signs.
for temp in (100.0, 300.0, 500.0):
    for s in (-split, 0.0, split):
        for n in (1e14, 1e17, 1e19, 1e21):
            ef = solve(n, s, temp)[0]
            assert abs(group_densities(ef, s, temp).sum() / n - 1) < WIDTH_TOL

# Densities and populations against direct counting of states.
worst_count = 0.0
for n, alpha in ((1e16, 0.0), (N_MAIN, 0.0), (2e20, 0.0), (N_MAIN, ALPHA)):
    ef, share, _, _ = solve(n, split, TEMP, alpha)
    counted = count_states(ef, split, TEMP, alpha)
    error = max(abs(counted.sum() / n - 1), abs(counted[0] / counted.sum() - share))
    worst_count = max(worst_count, error)
assert worst_count < 1e-6

# Nondegenerate limit, steady fall with density, and formal dense limit.
p2_boltz = 1 / (1 + 2 * np.exp(-split / kT))
shares = [solve(n, split, TEMP)[1] for n in np.logspace(15, 21, 25)]
assert abs(shares[0] - p2_boltz) < 1e-4
assert np.all(np.diff(shares) < 0)
assert abs(solve(1e23, split, TEMP)[1] - 1 / 3) < 0.01
assert abs(solve(N_MAIN, 0.0, TEMP)[1] - 1 / 3) < 1e-12

# Cold limit: onset of the upper valleys and populations above it.
per_valley = 1e-6 * M_TRANS * np.sqrt(M_LONG) / HB2_2M**1.5 / (3 * np.pi**2)
n_onset = 2 * per_valley * split**1.5
assert 1 - solve(0.5 * n_onset, split, 20.0)[1] < 1e-6
n_cold = 3 * n_onset
ef_cold = brentq(lambda e: per_valley * (2 * e**1.5 + 4 * (e - split)**1.5) - n_cold,
                 split, 10 * split)
p2_cold = 2 * per_valley * ef_cold**1.5 / n_cold
assert abs(solve(n_cold, split, 20.0)[1] - p2_cold) < 2e-3

# Main example and sizes of neglected effects.
ef, p2, bracket, trace = solve(N_MAIN, split, TEMP)
eta2, eta4 = ef / kT, (ef - split) / kT
ef_np, p2_np, _, _ = solve(N_MAIN, split, TEMP, ALPHA)

k_to_x = (1 - VALLEY_POS) * 2 * np.pi / (LATTICE_NM * 1e-9)
energy_x = HB2_2M * k_to_x**2 / M_LONG


def share_past_x(eta):
    """Share of a valley's electrons beyond X, transverse k integrated out."""
    g = lambda s: np.log1p(np.exp(eta - s**2)) / np.sqrt(np.pi)
    top = np.sqrt(max(eta, 0) + 45)
    assert abs(2 * quad(g, 0, top, limit=200)[0] / fermi_half(eta) - 1) < 1e-7
    return quad(g, np.sqrt(energy_x / kT), top, limit=200)[0] / fermi_half(eta)


# Exchange at the Fermi surface: integral of 1/q^2 over a unit sphere seen from
# its surface (chord length 2 cos(theta)) must equal 2 pi.
chord = quad(lambda th: 2 * np.pi * np.sin(th) * 2 * np.cos(th), 0, np.pi / 2)[0]
assert abs(chord / (2 * np.pi) - 1) < 1e-10


def exchange_shift(n_valley):
    k_f = (3 * np.pi**2 * n_valley * 1e6)**(1 / 3)
    return const.e * k_f / (4 * np.pi**2 * const.epsilon_0 * EPS_R)


extra_split = exchange_shift(N_MAIN * p2 / 2) - exchange_shift(N_MAIN * (1 - p2) / 4)
p2_exchange = solve(N_MAIN, split + extra_split, TEMP)[1]

print(f"masses ml, mt: {M_LONG}, {M_TRANS} m_e")
print(f"Xi_u: {XI_U} eV; C11, C12: {C11}, {C12} GPa")
print(f"in-plane strain: {100*STRAIN:.2f} %")
print(f"normal strain: {-200*C12/C11*STRAIN:.4f} %")
print(f"valley splitting: {1000*split:.2f} meV")
print(f"temperature: {TEMP:.0f} K; kT: {1000*kT:.3f} meV")
print(f"splitting / kT: {split/kT:.4f}")
print(f"Nv per valley: {valley_dos(TEMP):.4e} cm^-3")
print(f"main density: {N_MAIN:.1e} cm^-3")
print(f"lower bound of EF: {1000*bracket[0]:.3f} meV")
print(f"upper bound of EF: {1000*bracket[1]:.3f} meV")
for i, (mid, total) in enumerate(trace[:4], 1):
    print(f"step {i}: EF {1000*mid:.3f} meV, n {total:.4e} cm^-3")
print(f"bisection steps: {len(trace)}; final width/kT < {WIDTH_TOL:.0e}")
print(f"EF above lowest edge: {1000*ef:.3f} meV")
print(f"eta2, eta4: {eta2:.4f}, {eta4:.4f}")
print(f"F(eta2), F(eta4): {fermi_half(eta2):.4f}, {fermi_half(eta4):.4f}")
print(f"Delta2 density: {N_MAIN*p2:.4e} cm^-3")
print(f"Delta4 density: {N_MAIN*(1-p2):.4e} cm^-3")
print(f"Delta2 share: {100*p2:.2f} %; Delta4: {100*(1-p2):.2f} %")
print(f"Boltzmann Delta2 share: {100*p2_boltz:.2f} %")
print(f"T=0 onset density of Delta4: {n_onset:.3e} cm^-3")
print("table: n (cm^-3), EF (meV), Boltzmann EF (meV), Delta2 (%)")
for n in (1e16, 1e18, 1e19, 5e19, 1e20, 2e20):
    row = solve(n, split, TEMP)
    print(f"{n:.0e}  {1000*row[0]:.2f}  {1000*row[2][0]:.2f}  {100*row[1]:.2f}")
print(f"unstrained EF: {1000*solve(N_MAIN, 0.0, TEMP)[0]:.2f} meV")
ef_c, p2_c, _, _ = solve(N_MAIN, splitting(-STRAIN), TEMP)
print(f"compressed: EF {1000*ef_c:.2f} meV, Delta2 {100*p2_c:.2f} %")
print(f"largest mismatch with k-grid count: {worst_count:.1e}")
print(f"nonparabolicity: {ALPHA} /eV")
print(f"nonparabolic: EF {1000*ef_np:.2f} meV, Delta2 {100*p2_np:.2f} %")
ef_hi, p2_hi, _, _ = solve(2e20, split, TEMP, ALPHA)
print(f"same at 2e20 cm^-3: EF {1000*ef_hi:.2f} meV, Delta2 {100*p2_hi:.2f} %")
print(f"lattice constant: {LATTICE_NM} nm; minimum at {VALLEY_POS} of Gamma-X")
print(f"parabolic energy at X: {1000*energy_x:.1f} meV")
print(f"Delta2 electrons past X: {100*share_past_x(eta2):.2f} %")
eta_dense = solve(2e20, split, TEMP)[0] / kT
print(f"same at 2e20 cm^-3: {100*share_past_x(eta_dense):.2f} %")
print(f"relative permittivity: {EPS_R}")
print(f"exchange change of splitting (single-pass zero-temperature formula, no carrier screening): {1000*extra_split:.1f} meV")
print(f"Delta2 share with it: {100*p2_exchange:.1f} %")
ef_hot, p2_hot, _, _ = solve(N_MAIN, split, 400.0)
print(f"at 400 K: EF {1000*ef_hot:.2f} meV, Delta2 {100*p2_hot:.2f} %")
for xi in (8.0, 10.0):
    p2_xi = solve(N_MAIN, splitting(STRAIN, xi), TEMP)[1]
    print(f"Xi_u {xi:.0f} eV: Delta2 {100*p2_xi:.2f} %")
print("checks complete")
```

Output:

```
masses ml, mt: 0.92, 0.19 m_e
Xi_u: 9.0 eV; C11, C12: 166.0, 64.0 GPa
in-plane strain: 0.50 %
normal strain: -0.3855 %
valley splitting: 79.70 meV
temperature: 300 K; kT: 25.852 meV
splitting / kT: 3.0829
Nv per valley: 4.5732e+18 cm^-3
main density: 5.0e+19 cm^-3
lower bound of EF: 41.647 meV
upper bound of EF: 96.991 meV
step 1: EF 69.319 meV, n 4.5902e+19 cm^-3
step 2: EF 83.155 meV, n 6.0332e+19 cm^-3
step 3: EF 76.237 meV, n 5.2761e+19 cm^-3
step 4: EF 72.778 meV, n 4.9245e+19 cm^-3
bisection steps: 35; final width/kT < 1e-10
EF above lowest edge: 73.536 meV
eta2, eta4: 2.8445, -0.2384
F(eta2), F(eta4): 4.2037, 0.6315
Delta2 density: 3.8449e+19 cm^-3
Delta4 density: 1.1551e+19 cm^-3
Delta2 share: 76.90 %; Delta4: 23.10 %
Boltzmann Delta2 share: 91.60 %
T=0 onset density of Delta4: 3.724e+19 cm^-3
table: n (cm^-3), EF (meV), Boltzmann EF (meV), Delta2 (%)
1e+16  -178.53  -178.54  91.60
1e+18  -58.65  -59.49  91.34
1e+19  8.00  0.04  88.82
5e+19  73.54  41.65  76.90
1e+20  111.93  59.57  66.30
2e+20  162.07  77.49  55.74
unstrained EF: 31.76 meV
compressed: EF 47.69 meV, Delta2 4.83 %
largest mismatch with k-grid count: 2.9e-11
nonparabolicity: 0.5 /eV
nonparabolic: EF 69.95 meV, Delta2 78.30 %
same at 2e20 cm^-3: EF 153.28 meV, Delta2 58.32 %
lattice constant: 0.543 nm; minimum at 0.85 of Gamma-X
parabolic energy at X: 124.8 meV
Delta2 electrons past X: 0.37 %
same at 2e20 cm^-3: 2.34 %
relative permittivity: 11.7
exchange change of splitting (single-pass zero-temperature formula, no carrier screening): 15.2 meV
Delta2 share with it: 83.4 %
at 400 K: EF 62.15 meV, Delta2 71.63 %
Xi_u 8 eV: Delta2 72.62 %
Xi_u 10 eV: Delta2 80.83 %
checks complete
```
